# Why resistive grain boundaries lower Hall mobility but spare the Hall density: a numerical check

```python
"""Hall effect of a columnar film: conductive grains, thin resistive boundaries.

Result under test (weak magnetic field, two-dimensional current flow):
    R_eff/R_g = 1 + W_b (R_b/R_g - 1)
    W_b = sigma_b^2 (sigma_g^2 - D) / (D (sigma_g^2 - sigma_b^2))
and, for thin boundaries around square grains, W_b ~ 2 s d + d^2.
R: Hall coefficient magnitude 1/(e n); g: grain; b: boundary; eff: film;
D: determinant of the film conductivity tensor; s = sigma_b/sigma_g;
d = boundary width / grain pitch. The film is solved by finite elements
with the full magnetoconductivity tensor, without using these formulas.
Conductivity is in units of sigma_g, mobility in units of the grain mobility.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu
from scipy.special import gamma

e, kB, hbar = const.e, const.k, const.hbar
DIFF = np.array([[1.0, -1.0], [-1.0, 1.0]])
MASS = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6
MIX = np.array([[-0.5, -0.5], [0.5, 0.5]])
CROSS = np.kron(MIX, MIX.T) - np.kron(MIX.T, MIX)


def axis(breaks, counts, power=3):
    """Grid nodes clustered at both ends of every segment."""
    nodes = [breaks[0]]
    for a, b, count in zip(breaks[:-1], breaks[1:], counts):
        u = np.linspace(0, 1, count + 1)[1:]
        t = u**power / (u**power + (1 - u)**power)
        nodes.extend(a + (b - a) * t)
    return np.array(nodes)


def solve_film(x, y, sigma, mobility, hall_angle):
    """Periodic cell; hall_angle = grain mobility times magnetic field.

    Returns the film conductivity tensor and the integral of the cross
    product of the two driven fields over each element."""
    nx, ny = len(x) - 1, len(y) - 1
    hx, hy = np.meshgrid(np.diff(x), np.diff(y), indexing="ij")
    hx, hy = hx.ravel(), hy.ravel()
    angle = (mobility * hall_angle).ravel()
    diagonal = sigma.ravel() / (1 + angle**2)
    hall = diagonal * angle
    stiff = ((diagonal * hy / hx)[:, None, None] * np.kron(DIFF, MASS)
             + (diagonal * hx / hy)[:, None, None] * np.kron(MASS, DIFF)
             - hall[:, None, None] * CROSS)
    i, j = np.meshgrid(np.arange(nx), np.arange(ny), indexing="ij")
    i, j = i.ravel(), j.ravel()
    dof = np.stack([((i + a) % nx) * ny + (j + b) % ny
                    for a in (0, 1) for b in (0, 1)], axis=1)
    ramp = np.zeros((nx * ny, 4, 2))
    ramp[:, 2, 0] = ramp[:, 3, 0] = hx
    ramp[:, 1, 1] = ramp[:, 3, 1] = hy
    rows = np.repeat(dof, 4, axis=1).ravel()
    cols = np.tile(dof, (1, 4)).ravel()
    matrix = coo_matrix((stiff.ravel(), (rows, cols)),
                        shape=(nx * ny, nx * ny)).tocsc()
    load = np.zeros((nx * ny, 2))
    np.add.at(load, dof, -np.matmul(stiff, ramp))
    potential = np.zeros((nx * ny, 2))
    potential[1:] = splu(matrix[1:, 1:].tocsc()).solve(load[1:])
    total = potential[dof] + ramp
    area = (x[-1] - x[0]) * (y[-1] - y[0])
    flux = np.matmul(stiff, total)
    tensor = np.einsum("epa,epb->ab", ramp, flux) / area
    cross = np.einsum("ep,pq,eq->e", total[:, :, 0], CROSS, total[:, :, 1])
    return tensor, cross.reshape(nx, ny) / area


def hall_ratio(tensor, hall_angle):
    """R_eff/R_g from the antisymmetric part of the film resistivity."""
    rho = np.linalg.inv(tensor)
    return (rho[0, 1] - rho[1, 0]) / (2 * hall_angle)


def weight_formula(tensor, s):
    det = np.linalg.det((tensor + tensor.T) / 2)
    return s**2 * (1 - det) / (det * (1 - s**2))


def centres(nodes):
    return (nodes[:-1] + nodes[1:]) / 2


def square_film(d, s, mobility_b, hall_angle):
    """Unit cell with one square grain; boundaries occupy 0<x<d or 0<y<d."""
    x = axis([0, d, 1], [40, 60])
    inside = centres(x) < d
    boundary = inside[:, None] | inside[None, :]
    tensor, cross = solve_film(x, x, np.where(boundary, s, 1.0),
                               np.where(boundary, mobility_b, 1.0), hall_angle)
    return tensor, cross, boundary, centres(x)


# Rough typical values for a moderately doped polycrystalline ZnO film
n_g = 3e23             # m^-3
mu_g = 30e-4           # m^2/(V s)
pitch = 500e-9         # m
barrier_eV = 0.17
eps_r, mass_ratio = 8.5, 0.28
temperature, field_B = 300.0, 1.0
permittivity = eps_r * const.epsilon_0
mass = mass_ratio * const.m_e
angle_g = mu_g * field_B


def equivalent_slab(phi, T):
    """Depletion width, slab width with equal excess resistance, n_b/n_g."""
    width = 2 * np.sqrt(2 * permittivity * phi / (e * n_g))
    a = phi * e / (kB * T)
    integral = quad(lambda u: np.expm1(a * (1 - u)**2), 0, 1)[0]
    return width, width * integral / np.expm1(a), np.exp(-a)


# Barrier sweep: direct solution against the exact and thin-boundary formulas
deviations, table = [], []
for phi in (0.10, barrier_eV, 0.30):
    width, delta, s = equivalent_slab(phi, temperature)
    d = delta / pitch
    tensor = square_film(d, s, 1.0, angle_g)[0]
    ratio = hall_ratio(tensor, angle_g)
    exact = 1 + weight_formula(tensor, s) * (1 / s - 1)
    thin = 1 + (2 * s * d + d**2) * (1 / s - 1)
    sig = np.trace(tensor) / 2
    deviations.append(abs(ratio / exact - 1))
    assert abs(sig * (1 + d / s) - 1) < 0.03
    assert abs((thin - 1) / (ratio - 1) - 1) < 0.10
    table.append((phi, delta, s, d, sig, ratio, thin))

# Boundary mobility different from the grain mobility
width, delta, s_main = equivalent_slab(barrier_eV, temperature)
d_main = delta / pitch
mob_b = 0.2
s_low = s_main * mob_b
tensor = square_film(d_main, s_low, mob_b, angle_g)[0]
ratio_low = hall_ratio(tensor, angle_g)
sig_low = np.trace(tensor) / 2
exact = 1 + weight_formula(tensor, s_low) * (mob_b / s_low - 1)
deviations.append(abs(ratio_low / exact - 1))

# Staggered rectangular grains: triple junctions and an anisotropic film
xb = axis([0, d_main, 0.5, 0.5 + d_main, 1], [24, 30, 24, 30])
yb = axis([0, d_main, 1, 1 + d_main, 2], [24, 30, 24, 30])
xc, yc = centres(xb)[:, None], centres(yb)[None, :]
wall = np.where(yc < 1, xc < d_main, (xc > 0.5) & (xc < 0.5 + d_main))
boundary = wall | ((yc % 1) < d_main)
tensor = solve_film(xb, yb, np.where(boundary, s_main, 1.0),
                    np.ones(boundary.shape), angle_g)[0]
ratio_brick = hall_ratio(tensor, angle_g)
brick_sigma = np.diag(tensor)
exact = 1 + weight_formula(tensor, s_main) * (1 / s_main - 1)
deviations.append(abs(ratio_brick / exact - 1))
assert max(deviations) < 0.01   # finite-element mesh error at grain corners

# Where the Hall weight sits: grain, boundary faces, boundary crossings
tensor, cross, boundary, c = square_film(d_main, s_main, 1.0, 0.0)
local_sigma = np.where(boundary, s_main, 1.0)
weights = local_sigma**2 * cross / np.linalg.det(tensor)
distance = np.abs((c - d_main / 2 + 0.5) % 1 - 0.5)
near = (distance[:, None] < 2.5 * d_main) & (distance[None, :] < 2.5 * d_main)
w_grain = weights[~boundary].sum()
w_face = weights[boundary & ~near].sum()
w_cross = weights[boundary & near].sum()
assert abs(cross.sum() - 1) < 1e-8
assert abs(weights.sum() - 1) < 0.01
assert abs(w_face / (2 * s_main * d_main * (1 - 5 * d_main)) - 1) < 0.15
assert abs(w_cross / (d_main**2 * (1 + 8 * s_main)) - 1) < 0.10

# Graded depletion barrier, two assumed potentials where boundaries cross
half = width / (2 * pitch)
xg = axis([0, half, 1 - half, 1], [42, 30, 42], power=2)
cg = centres(xg)
dist = np.minimum(cg, 1 - cg)
profile = barrier_eV * np.clip(1 - dist / half, 0, None)**2
graded = []
for combine in (np.maximum, np.add):
    psi = combine(profile[:, None], profile[None, :])
    density = np.exp(-psi * e / (kB * temperature))
    tensor = solve_film(xg, xg, density, np.ones(density.shape), angle_g)[0]
    mean_n = np.diff(xg) @ density @ np.diff(xg)
    graded.append((hall_ratio(tensor, angle_g), np.trace(tensor) / 2, mean_n))
sig_main, ratio_main, thin_main = table[1][4:]
for ratio, sig, _ in graded:
    assert 1.0 < ratio < 1.4
    assert abs(sig / sig_main - 1) < 0.25

# Sizes of neglected effects
thermal = kB * temperature
speed = np.sqrt(8 * thermal / (np.pi * mass))
thermionic = (thermal / e) * mu_g / (speed / 4 * delta)
E00 = e * hbar / 2 * np.sqrt(n_g / (mass * permittivity))
E0 = E00 / np.tanh(E00 / thermal)
tunnel = np.exp(barrier_eV * e * (1 / thermal - 1 / E0))
n_c = 2 * (mass * thermal / (2 * np.pi * hbar**2))**1.5
degeneracy = n_g / (np.sqrt(8) * n_c)


def scattering_factor(p):
    """Hall factor for a relaxation time proportional to energy**p."""
    return gamma(2.5 + 2 * p) * gamma(2.5) / gamma(2.5 + p)**2


excess = 1 / sig_main - 1
mu_corrected = mu_g * ratio_main / (1 + excess * (1 + thermionic) / tunnel)
_, delta_hot, s_hot = equivalent_slab(barrier_eV, 350.0)
hot = square_film(delta_hot / pitch, s_hot, 1.0, angle_g)[0]
mu_hot = mu_g * hall_ratio(hot, angle_g) * np.trace(hot) / 2
strong = square_film(d_main, s_main, 1.0, 10 * angle_g)[0]
field_change = hall_ratio(strong, 10 * angle_g) / ratio_main - 1

sigma_g = e * n_g * mu_g
print(f"grain density {n_g/1e6:.2e} cm^-3; mobility {mu_g*1e4:.1f} cm2/Vs")
print(f"grain pitch {pitch*1e9:.0f} nm; barrier {barrier_eV:.2f} eV")
print(f"temperature {temperature:.0f} K; magnetic field {field_B:.1f} T")
print(f"relative permittivity {eps_r:.1f}; mass {mass_ratio:.2f} m_e")
print(f"thermal energy {thermal/e*1e3:.2f} meV")
print(f"full depletion width {width*1e9:.2f} nm")
print(f"trapped sheet density {n_g*width/1e4:.3e} cm^-2")
print(f"slab width {delta*1e9:.3f} nm; d = {d_main:.5f}")
print(f"s = n_b/n_g = {s_main:.4e}; r = {1/s_main:.1f}")
print(f"boundary density {n_g*s_main/1e6:.3e} cm^-3")
print(f"d/s = {d_main/s_main:.3f}; d^2 r = {d_main**2/s_main:.4f}")
print(f"grain conductivity {sigma_g/100:.4f} S/cm")
print(f"film conductivity {sigma_g*sig_main/100:.4f} S/cm")
print(f"R_eff/R_g: solved {ratio_main:.4f}, thin formula {thin_main:.4f}")
print(f"Hall density {n_g/ratio_main/1e6:.3e} cm^-3")
print(f"Hall mobility {mu_g*1e4*sig_main*ratio_main:.3f} cm2/Vs")
print("sweep: barrier eV, slab nm, sigma/sigma_g, n_H/n_g, mu_H cm2/Vs")
for phi, dl, s, d, sig, ratio, thin in table:
    print(f"  {phi:.2f}  {dl*1e9:.3f}  {sig:.5f}  {1/ratio:.4f}"
          f"  {mu_g*1e4*sig*ratio:.4f}")
print(f"boundary mobility x {mob_b:.1f}: sigma/sigma_g {sig_low:.4f},"
      f" R_eff/R_g {ratio_low:.4f}")
print(f"staggered grains: sigma_xx, sigma_yy = {brick_sigma[0]:.4f},"
      f" {brick_sigma[1]:.4f} sigma_g")
print(f"staggered grains: R_eff/R_g {ratio_brick:.4f}")
print(f"largest deviation from exact formula {max(deviations):.1e}")
print(f"Hall weight in grain {w_grain:.6f}")
print(f"Hall weight on faces {w_face:.3e}; 2sd = {2*s_main*d_main:.3e}")
print(f"Hall weight at crossings {w_cross:.3e}; d^2 = {d_main**2:.3e}")
for name, (ratio, sig, mean_n) in zip(("maximum", "sum"), graded):
    print(f"graded barrier, {name} at crossings: n_H/n_g {1/ratio:.4f},")
    print(f"  mean n/n_g {mean_n:.4f}, mu_H {mu_g*1e4*sig*ratio:.3f} cm2/Vs")
print(f"thermionic/slab boundary resistance {thermionic:.3f}")
print(f"tunnelling energy E00 {E00/e*1e3:.2f} meV")
print(f"tunnelling exponential without its prefactor {tunnel:.3f}")
print(f"mu_H with thermionic term, tunnelling prefactor omitted {mu_corrected*1e4:.3f} cm2/Vs")
print(f"degeneracy shift of Fermi level {degeneracy:.4f} kT")
print(f"Hall factor: acoustic {scattering_factor(-0.5):.3f},"
      f" ionized impurity {scattering_factor(1.5):.3f}")
print(f"voltage per boundary at 1 V/cm {100*pitch*1e3:.3f} mV (upper bound)")
print(f"grain mobility times field {angle_g:.4f}")
print(f"relative change of R_eff at ten times the field {field_change:.1e}")
print(f"mu_H at 350 K, same grain mobility {mu_hot*1e4:.3f} cm2/Vs")
print("all tests passed")
```

Running it gives:

```
grain density 3.00e+17 cm^-3; mobility 30.0 cm2/Vs
grain pitch 500 nm; barrier 0.17 eV
temperature 300 K; magnetic field 1.0 T
relative permittivity 8.5; mass 0.28 m_e
thermal energy 25.85 meV
full depletion width 46.15 nm
trapped sheet density 1.384e+12 cm^-2
slab width 3.827 nm; d = 0.00765
s = n_b/n_g = 1.3936e-03; r = 717.6
boundary density 4.181e+14 cm^-3
d/s = 5.492; d^2 r = 0.0420
grain conductivity 1.4420 S/cm
film conductivity 0.2217 S/cm
R_eff/R_g: solved 1.0575, thin formula 1.0573
Hall density 2.837e+17 cm^-3
Hall mobility 4.878 cm2/Vs
sweep: barrier eV, slab nm, sigma/sigma_g, n_H/n_g, mu_H cm2/Vs
  0.10  4.911  0.67974  0.9767  20.8781
  0.17  3.827  0.15376  0.9457  4.8779
  0.30  2.774  0.00164  0.2275  0.2162
boundary mobility x 0.2: sigma/sigma_g 0.0351, R_eff/R_g 1.0452
staggered grains: sigma_xx, sigma_yy = 0.1828, 0.1537 sigma_g
staggered grains: R_eff/R_g 1.0481
largest deviation from exact formula 7.8e-06
Hall weight in grain 0.999920
Hall weight on faces 2.093e-05; 2sd = 2.133e-05
Hall weight at crossings 5.927e-05; d^2 = 5.857e-05
graded barrier, maximum at crossings: n_H/n_g 0.7989,
  mean n/n_g 0.8831, mu_H 5.704 cm2/Vs
graded barrier, sum at crossings: n_H/n_g 0.8828,
  mean n/n_g 0.8828, mu_H 4.935 cm2/Vs
thermionic/slab boundary resistance 0.399
tunnelling energy E00 6.59 meV
tunnelling exponential without its prefactor 1.149
mu_H with thermionic term, tunnelling prefactor omitted 4.120 cm2/Vs
degeneracy shift of Fermi level 0.0285 kT
Hall factor: acoustic 1.178, ionized impurity 1.933
voltage per boundary at 1 V/cm 0.050 mV (upper bound)
grain mobility times field 0.0030
relative change of R_eff at ten times the field 3.5e-05
mu_H at 350 K, same grain mobility 8.854 cm2/Vs
all tests passed
```
